# Inferring an absorption band and the localisation length from three integrals

## Conventions

The model crystal is a cubic insulator of volume $V$ with periodic boundary conditions, holding $N$ valence electrons at density $n=N/V$. The electrons have charge $-e$ and free mass $m$, and they move non-relativistically in a local potential of clamped ions, at zero temperature. SI units are used. The conductivity $\sigma(\omega)$ is the response to the total macroscopic field. With time factor $e^{-i\omega t}$, the imaginary part of the dielectric function is $\varepsilon_2=\mathrm{Re}\,\sigma/(\varepsilon_0\omega)$. Photon energy is $E=\hbar\omega$, and $\chi=\varepsilon_\infty-1$ is the static clamped-ion susceptibility.

Three integrals over $0<E<\infty$ carry the whole analysis:

$$S_0=\int E\,\varepsilon_2\,dE,\qquad S_1=\int \varepsilon_2\,dE,\qquad S_2=\int \frac{\varepsilon_2}{E}\,dE .$$

## The problem

An ellipsometry run on the model crystal yields the first two integrals. These readings are made for the exercise and rounded as data are:

| Datum | Value | Relative standard error |
|---|---|---|
| $S_0$ | 433 eV² | 0.4 % |
| $S_1$ | 83.1 eV | 0.2 % |
| $\chi$ | 10.7 | 0.2 % |

The susceptibility comes from silicon's static dielectric constant, 11.7 (compiled value, Ioffe Institute, 300 K), which the model adopts. Its error is also made for the exercise. The static value can stand for $\varepsilon_\infty$ for a symmetry reason. In the diamond structure, inversion exchanges the two atoms of the primitive cell, so their Born charges are equal. Charge neutrality makes the sum of these charges zero, so each vanishes, and displacements do not change the polarisation to first order.

The absorption is modelled as a conductivity plateau:

$$\varepsilon_2(E)=\frac{C}{E}\quad (E_a<E<E_b),\qquad \varepsilon_2=0\ \text{elsewhere}.$$

**Find** $E_a$, $E_b$, $C$, the density $n$ and the localisation length $\xi$, with their standard errors. The three data errors are taken as independent.

## From the localisation length to $S_1$

Impose a twist $\kappa$ by replacing each electron's $p_x$ with $p_x+\hbar\kappa$. The total velocity is then $V_x=\hbar^{-1}\partial H/\partial\kappa$. Assume that the ground state stays non-degenerate and gapped at every twist and that its energy is periodic in $\kappa$. Write $\langle\cdots\rangle_\kappa$ for the twist average and $\omega_{j0}$ for the excitation frequencies.

First-order perturbation theory gives the part of $\partial_\kappa|0\rangle$ orthogonal to $|0\rangle$. Its squared norm, averaged over twists and divided by $N$, defines the squared localisation length:

$$\xi^2=\frac1N\Big\langle\sum_{j\ne0}\frac{|\langle j|V_x|0\rangle|^2}{\omega_{j0}^2}\Big\rangle_\kappa .$$

The Kubo formula contains the same matrix elements. For $\omega>0$,

$$\mathrm{Re}\,\sigma(\omega)=\frac{\pi e^2}{V\hbar\omega}\Big\langle\sum_{j\neq0}|\langle j|V_x|0\rangle|^2\,\delta(\omega-\omega_{j0})\Big\rangle_\kappa .$$

Dividing by $\omega$ and integrating gives the Souza–Wilkens–Martin sum rule:

$$\xi^2=\frac{\hbar}{\pi e^2 n}\int_0^\infty\frac{\mathrm{Re}\,\sigma}{\omega}\,d\omega=\frac{\varepsilon_0 S_1}{\pi e^2 n}.$$

## What $S_0$ and $S_2$ measure

Second-order perturbation theory for the ground-state energy $\mathcal E(\kappa)$ gives

$$\frac{d^2\mathcal E}{d\kappa^2}=\frac{N\hbar^2}{m}-2\hbar\sum_{j\ne0}\frac{|\langle j|V_x|0\rangle|^2}{\omega_{j0}} .$$

The left side averages to zero over a period. Inserting the resulting sum into the Kubo formula gives the f-sum rule $\int_0^\infty\mathrm{Re}\,\sigma\,d\omega=\pi ne^2/(2m)$. With $\omega_p^2=ne^2/(\varepsilon_0m)$, this rule and the static Kramers–Kronig relation read

$$S_0=\frac{\pi}{2}(\hbar\omega_p)^2,\qquad S_2=\frac{\pi}{2}\chi .$$

Eliminating $n$ from the sum rule leaves a ratio of two readings:

$$\boxed{\;\xi^2=\frac{\hbar^2}{2m}\,\frac{S_1}{S_0}\;}$$

## Bounds that do not need the plateau

Let $\varepsilon_2\ge0$ vanish below a threshold $E_g$. Then $S_1\ge E_gS_2$ and $S_1\le S_0/E_g$. The Cauchy–Schwarz inequality adds $S_1^2\le S_0S_2$. In terms of $\xi$,

$$\frac{\varepsilon_0\chi E_g}{2ne^2}\le\xi^2\le\frac{\hbar\sqrt\chi}{2m\omega_p},\qquad \xi^2\le\frac{\hbar^2}{2mE_g}.$$

Define $r=S_1/\sqrt{S_0S_2}$. It equals $\xi^2$ divided by its Cauchy–Schwarz bound, so $r\le1$. The data give $r=$ 0.9741.

Read in reverse, the first inequality limits the threshold: $E_g\le S_1/S_2=$ 4.94 eV.

## Solving for the band

Set $\bar E=\sqrt{E_aE_b}$ and $u=\tfrac12\ln(E_b/E_a)$, so that $E_a=\bar Ee^{-u}$ and $E_b=\bar Ee^{u}$. The plateau integrals are

$$S_0=2C\bar E\sinh u,\qquad S_1=2Cu,\qquad S_2=\frac{2C\sinh u}{\bar E}.$$

They separate into three steps:

$$\bar E=\sqrt{S_0/S_2},\qquad \frac{u}{\sinh u}=r,\qquad C=\frac{S_1}{2u}.$$

The logarithmic derivative of $u/\sinh u$ is $-g(u)$, with

$$g(u)=\coth u-\frac1u .$$

Since $\tanh u<u$ for $u>0$, $g$ is positive. The function $u/\sinh u$ therefore falls steadily from 1 to 0, and each $r$ between 0 and 1 fixes one $u$.

Here $\bar E=$ 5.08 eV and $u=$ 0.398. The band edges are $E_a=$ 3.41 eV and $E_b=$ 7.56 eV.

## How the errors carry through

Let $a_k$ be the small relative error of $S_k$; the relative error of $\chi$ is $a_2$. Differentiating $\ln r$ gives, to first order,

$$\delta u=\frac1g\left(\frac{a_0+a_2}{2}-a_1\right).$$

Combining this with $\delta\ln\bar E=(a_0-a_2)/2$ gives

$$\delta\ln E_a=\frac12\Big(1-\frac1g\Big)a_0+\frac{a_1}{g}-\frac12\Big(1+\frac1g\Big)a_2,$$

$$\delta\ln E_b=\frac12\Big(1+\frac1g\Big)a_0-\frac{a_1}{g}-\frac12\Big(1-\frac1g\Big)a_2,$$

$$\delta\ln C=\Big(1+\frac1{gu}\Big)a_1-\frac{a_0+a_2}{2gu},\qquad \delta\ln\xi=\frac{a_1-a_0}{2},\qquad \delta\ln n=a_0 .$$

For independent errors, the squares of the terms add. The amplification factor is $1/g=$ 7.62. As $u\to0$, $g/u\to1/3$, so $1/g$ grows as $3/u$. In this limit $r\to1$: the closer the data come to the Cauchy–Schwarz bound, the less sharply they fix the band edges.

| Result for the model crystal | Value | Standard error |
|---|---|---|
| $E_a$ | 3.41 eV | 0.075 eV |
| $E_b$ | 7.56 eV | 0.18 eV |
| $C$ | 104 eV | 6.1 eV |
| $n$ | 200 nm⁻³ | 0.80 nm⁻³ |
| $\xi$ | 0.855 Å | 0.0019 Å |

The relative error of $\xi$ is 0.22 %, against 2.2 % for $E_a$ and 5.9 % for $C$.

A common calibration error in $\varepsilon_2$ has $a_0=a_1$ and leaves $\chi$ untouched. It cancels from $\xi$, but it enters $E_a$ multiplied by $\tfrac12(1+1/g)=$ 4.31.

## Checking the bounds

Take silicon's direct gap, 3.35 eV (compiled value, Tiago 2004), as $E_g$. The inferred $E_a$ lies above it, so the fitted plateau meets the threshold premise. The central data values give:

| Quantity | Value in Å² |
|---|---|
| Lower bound $\varepsilon_0\chi E_g/(2ne^2)$ | 0.495 |
| Inferred $\xi^2$ | 0.731 |
| Upper bound $\hbar\sqrt\chi/(2m\omega_p)$ | 0.751 |
| Upper bound $\hbar^2/(2mE_g)$ | 1.14 |

The inferred $\xi^2$ satisfies all three bounds, and the Cauchy–Schwarz bound is the tighter of the two upper ones.